# Magnon Decay Length from Nonlocal Signals at Two Separations: a program that tests the result

```python
# Result under test: for magnon diffusion mu'' = mu/lambda^2 between two strongly
# absorbing contacts (mu = mu0 at the injector, mu = 0 at the detector), the
# detector signals at separations d and 2d have the ratio 2*cosh(d/lambda).
# Hence lambda = d/arccosh(ratio/2).
# Symbols: mu magnon chemical potential, lambda (lam) magnon decay length,
# d edge-to-edge wire separation. Lengths are in micrometres unless stated.
# Imperfect contacts are studied in a two-dimensional film cross-section.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

d = 5.0                  # um
ratio_given = 3.0
thickness = 0.2          # um, magnetic film
width = 0.3              # um, each wire
sigma_m = 5.0e5          # S/m, magnon conductivity
g_interface = 1.0e13     # S/m^2, effective interface spin conductance


def pinned_current(gap, lam, n=4000):
    """Detector current / (sigma_m*mu0), in 1/um, by finite differences."""
    h = gap / n
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = -1.0
    bands[1] = 2.0 + (h / lam) ** 2
    bands[2, :-1] = -1.0
    rhs = np.zeros(n - 1)
    rhs[0] = 1.0
    mu = solve_banded((1, 1), bands, rhs)
    return mu[-1] / h


def pinned_ratio(lam):
    return pinned_current(d, lam) / pinned_current(2 * d, lam)


def lambda_from_ratio(ratio):
    return d / np.arccosh(ratio / 2)


# The closed formulas against the discretized boundary-value problem
for lam in (2.0, 5.0, 12.0):
    formula = 1 / (lam * np.sinh(d / lam))
    assert abs(pinned_current(d, lam) / formula - 1) < 1e-4
    assert abs(pinned_ratio(lam) / (2 * np.cosh(d / lam)) - 1) < 1e-4
ratio_long_lambda = pinned_ratio(500.0)
assert abs(ratio_long_lambda - 2) < 1e-3
assert abs(pinned_ratio(0.5) / np.exp(d / 0.5) - 1) < 1e-3

lam_ideal = lambda_from_ratio(ratio_given)
lam_search = brentq(lambda s: pinned_ratio(s) - ratio_given, 1.0, 50.0)
assert abs(lam_search / lam_ideal - 1) < 1e-4
x = d / lam_ideal
assert abs(np.exp(x) - (3 + np.sqrt(5)) / 2) < 1e-12

# Error propagation, against differences of the numerically searched lambda
sensitivity = -ratio_given / (2 * x * np.sinh(x))
lam_up = brentq(lambda s: pinned_ratio(s) - 1.01 * ratio_given, 1.0, 50.0)
lam_down = brentq(lambda s: pinned_ratio(s) - 0.99 * ratio_given, 1.0, 50.0)
slope = np.log(lam_up / lam_down) / np.log(1.01 / 0.99)
assert abs(slope / sensitivity - 1) < 2e-3


def graded(length, n, stretch):
    u = np.linspace(0, 1, n + 1)
    return length * np.sinh(stretch * u) / np.sinh(stretch)


def chain(couplings):
    """Conductance matrix of a chain of cells with insulating ends."""
    main = np.append(couplings, 0) + np.append(0, couplings)
    return diags([-couplings, main, -couplings], [-1, 0, 1])


def cross_section(gap, lam, t, g_rel, refine=1):
    """Finite-volume film section; g_rel = interface conductance/sigma_m, 1/um.
    Injector occupies -width<x<0, detector gap<x<gap+width, on the top face.
    Returns detector current, cell centres and depth-averaged mu."""
    arm = graded(40.0, 100 * refine, 8.0)
    half = graded(gap / 2, 120 * refine, 4.5)
    strip = np.linspace(0, width, 60 * refine + 1)
    edges = np.concatenate([-width - arm[::-1], -width + strip[1:], half[1:],
                            gap - half[-2::-1], gap + strip[1:],
                            gap + width + arm[1:]])
    dx = np.diff(edges)
    xc = (edges[1:] + edges[:-1]) / 2
    nz = 20 * refine
    dz = t / nz
    layers = identity(nz)
    matrix = (kron(chain(1 / np.diff(xc)), layers * dz)
              + kron(diags(dx), chain(np.full(nz - 1, 1 / dz)))
              + kron(diags(dx), layers * (dz / lam ** 2)))
    injector = (xc > -width) & (xc < 0)
    detector = (xc > gap) & (xc < gap + width)
    link = np.zeros((len(xc), nz))
    covered = injector | detector
    link[covered, -1] = dx[covered] / (1 / g_rel + dz / 2)
    source = np.where(injector[:, None], link, 0.0)
    mu = spsolve((matrix + diags(link.ravel())).tocsc(), source.ravel())
    mu = mu.reshape(len(xc), nz)
    current = np.sum(link[detector, -1] * mu[detector, -1])
    return current, xc, mu.mean(axis=1)


def device_ratio(lam, t, g_rel, refine=1):
    near = cross_section(d, lam, t, g_rel, refine)[0]
    far = cross_section(2 * d, lam, t, g_rel, refine)[0]
    return near / far


def added_length(lam, t, g_rel):
    """Path added by one contact, read from the mu profile in the gap."""
    _, xc, mu = cross_section(d, lam, t, g_rel)
    i1 = np.argmin(abs(xc - (d - 1.0)))
    i2 = np.argmin(abs(xc - (d - 2.5)))
    y1, y2 = (d - xc[i1]) / lam, (d - xc[i2]) / lam
    tangent = ((mu[i1] * np.sinh(y2) - mu[i2] * np.sinh(y1))
               / (mu[i2] * np.cosh(y1) - mu[i1] * np.cosh(y2)))
    return lam * np.arctanh(tangent), lam * tangent


def extended_ratio(lam, s):
    return np.sinh((2 * d + 2 * s) / lam) / np.sinh((d + 2 * s) / lam)


g_rel = g_interface / sigma_m * 1e-6     # 1/um
# Limits: nearly ideal absorbers on a very thin film, and very weak contacts
ratio_strong = device_ratio(lam_ideal, 0.01, 1e6)
assert abs(ratio_strong / (2 * np.cosh(x)) - 1) < 2e-3
ratio_weak = device_ratio(lam_ideal, thickness, 1e-6)
assert abs(ratio_weak / np.exp(x) - 1) < 2e-3
# Added-length law: profile of one device predicts the ratio of two currents
for g_test in (g_rel, 0.5):
    s_test, _ = added_length(lam_ideal, thickness, g_test)
    computed = device_ratio(lam_ideal, thickness, g_test)
    assert abs(extended_ratio(lam_ideal, s_test) / computed - 1) < 2e-3
ratio_medium, s_medium = computed, s_test

ratio_device = device_ratio(lam_ideal, thickness, g_rel)
ratio_fine = device_ratio(lam_ideal, thickness, g_rel, refine=2)
assert abs(ratio_fine / ratio_device - 1) < 1e-3
lam_corrected = brentq(
    lambda s: device_ratio(s, thickness, g_rel) - ratio_given,
    4.0, 6.0, xtol=1e-4)
s_contact, delta = added_length(lam_corrected, thickness, g_rel)
lam_by_length = brentq(
    lambda s: extended_ratio(s, s_contact) - ratio_given, 3.0, 8.0)
assert abs(lam_by_length / lam_corrected - 1) < 3e-3
lam_weak = d / np.log(ratio_given)
assert lam_weak < lam_corrected < lam_ideal

# Constant background equal to 1 percent of the true near signal
near, far = pinned_current(d, lam_ideal), pinned_current(2 * d, lam_ideal)
ratio_background = (near + 0.01 * near) / (far + 0.01 * near)
lam_background = lambda_from_ratio(ratio_background)

# Joule heating: uniformly heated surface strip on a thick substrate
drive = 100e-6           # A
resistivity = 4e-7       # ohm m
metal_thickness = 10e-9  # m
heat_conductivity = 8.0  # W/(m K)
wire_length = 100e-6     # m
temperature = 300.0      # K
w_m = width * 1e-6
power = drive ** 2 * resistivity / (w_m * metal_thickness)
heating = power / (np.pi * heat_conductivity) * (
    np.log(2 * wire_length / w_m) + 1)
integral = 2 * quad(lambda y: 2 * np.arcsinh(wire_length / (2 * w_m * y)),
                    0, 0.5)[0]
heating_quad = power / (2 * np.pi * heat_conductivity) * integral
assert abs(heating / heating_quad - 1) < 1e-3

print(f"separation d = {d:.1f} um; far separation = {2*d:.1f} um")
print(f"given near/far signal ratio = {ratio_given:.1f}")
print(f"d/lambda = arccosh(3/2) = {x:.5f}")
print(f"exp(d/lambda) = {np.exp(x):.5f}")
print(f"sinh(d/lambda) = {np.sinh(x):.5f}")
print(f"sinh(2d/lambda) = {np.sinh(2*x):.5f}")
print(f"lambda, closed formula = {lam_ideal:.4f} um")
print(f"lambda, finite-difference root search = {lam_search:.4f} um")
print(f"near current/(sigma_m mu0) = {near:.5f} 1/um")
print(f"far current/(sigma_m mu0) = {far:.5f} 1/um")
print(f"finite-difference ratio at lambda 500 um = {ratio_long_lambda:.5f}")
print(f"d ln(lambda)/d ln(ratio) = {sensitivity:.4f}")
print(f"lambda if ratio is 1 percent higher = {lam_up:.4f} um")
print(f"lambda if ratio is 1 percent lower = {lam_down:.4f} um")
print(f"film thickness = {thickness:.2f} um; wire width = {width:.2f} um")
print(f"magnon conductivity = {sigma_m:.1e} S/m")
print(f"interface spin conductance = {g_interface:.1e} S/m^2")
print(f"sigma_m/interface conductance = {1/g_rel:.3f} um")
print("Cross-section ratios at the closed-formula lambda:")
print(f"  nearly ideal contacts, 0.01 um film = {ratio_strong:.4f}")
print(f"  example contacts = {ratio_device:.4f}")
print(f"  example contacts, grid refined twofold = {ratio_fine:.4f}")
print(f"  intermediate contacts (0.5 per um) = {ratio_medium:.4f}")
print(f"  very weak contacts = {ratio_weak:.4f}")
print(f"added length, intermediate contact = {s_medium:.3f} um")
print(f"added length s, example contact, unrefined grid = {s_contact:.3f} um")
print(f"edge length delta, example contact, unrefined grid = {delta:.3f} um")
print(f"lambda corrected for example contacts = {lam_corrected:.3f} um")
print(f"lambda from added-length formula = {lam_by_length:.3f} um")
print(f"closed-formula excess = {100*(lam_ideal/lam_corrected-1):.2f} percent")
print(f"lambda for very weak contacts, d/ln(3) = {lam_weak:.4f} um")
print(f"weak/strong lambda change = {100*(lam_weak/lam_ideal-1):.2f} percent")
print(f"ratio with 1 percent background = {ratio_background:.4f}")
print(f"apparent lambda with background = {lam_background:.4f} um")
print(f"background error = {100*(lam_background/lam_ideal-1):.2f} percent")
print(f"drive current = {drive*1e6:.0f} uA; temperature = {temperature:.0f} K")
print(f"metal resistivity = {resistivity:.1e} ohm m")
print(f"metal thickness = {metal_thickness*1e9:.0f} nm")
print(f"wire length = {wire_length*1e6:.0f} um")
print(f"substrate heat conductivity = {heat_conductivity:.1f} W/(m K)")
print(f"heating power per wire length = {power:.3f} W/m")
print(f"film-surface temperature rise under injector centre = {heating:.3f} K")
print(f"rise/temperature = {100*heating/temperature:.3f} percent")
print("success")
```

It prints:

```
separation d = 5.0 um; far separation = 10.0 um
given near/far signal ratio = 3.0
d/lambda = arccosh(3/2) = 0.96242
exp(d/lambda) = 2.61803
sinh(d/lambda) = 1.11803
sinh(2d/lambda) = 3.35410
lambda, closed formula = 5.1952 um
lambda, finite-difference root search = 5.1952 um
near current/(sigma_m mu0) = 0.17216 1/um
far current/(sigma_m mu0) = 0.05739 1/um
finite-difference ratio at lambda 500 um = 2.00010
d ln(lambda)/d ln(ratio) = -1.3940
lambda if ratio is 1 percent higher = 5.1244 um
lambda if ratio is 1 percent lower = 5.2693 um
film thickness = 0.20 um; wire width = 0.30 um
magnon conductivity = 5.0e+05 S/m
interface spin conductance = 1.0e+13 S/m^2
sigma_m/interface conductance = 0.050 um
Cross-section ratios at the closed-formula lambda:
  nearly ideal contacts, 0.01 um film = 2.9980
  example contacts = 2.9534
  example contacts, grid refined twofold = 2.9535
  intermediate contacts (0.5 per um) = 2.7537
  very weak contacts = 2.6180
added length, intermediate contact = 1.216 um
added length s, example contact, unrefined grid = 0.146 um
edge length delta, example contact, unrefined grid = 0.146 um
lambda corrected for example contacts = 5.087 um
lambda from added-length formula = 5.087 um
closed-formula excess = 2.12 percent
lambda for very weak contacts, d/ln(3) = 4.5512 um
weak/strong lambda change = -12.40 percent
ratio with 1 percent background = 2.9417
apparent lambda with background = 5.3424 um
background error = 2.83 percent
drive current = 100 uA; temperature = 300 K
metal resistivity = 4.0e-07 ohm m
metal thickness = 10 nm
wire length = 100 um
substrate heat conductivity = 8.0 W/(m K)
heating power per wire length = 1.333 W/m
film-surface temperature rise under injector centre = 0.398 K
rise/temperature = 0.133 percent
success
```
